# Schottky saturation current and ideality from open-circuit voltage and short-circuit current: a program that tests the result

```python
# Result under test: for a Schottky diode with series resistance, pairs of
# open-circuit voltage Voc and short-circuit current density Jsc obey
#   ln{ Jsc / [1 - exp(-Voc/Vt)] } = ln J0 + Voc/(n Vt),   Vt = kT/q,
# if light only adds a constant photocurrent Jph and the dark current driven
# by the resistive drop at short circuit is small compared with Jsc.
# J0: saturation current density, n: ideality, rs: series area resistance.
# Units: V, A/cm2, ohm cm2, cm, K; the thermal-flux, tunnelling and
# image-force parts work in SI units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
T0 = 300.0
Vt = kB * T0 / q
# Rough typical parameters for a thin TaN film on n-type silicon
phi0, n_true, A_star = 0.65, 1.05, 112.0
N_D, N_c, n_i = 1e16, 2.8e19, 1e10
eps_r, m_t, m_l = 11.7, 0.19, 0.92
mu_n, mu_p = 1200.0, 420.0
alpha, L_long, L_short = 500.0, 1e-2, 1e-4
rs0, rsh0 = 0.5, 1e4
rho_film, t_film, radius = 250e-6, 10e-7, 0.05
eps_cm = eps_r * sc.epsilon_0 / 100
V_bend = phi0 - Vt * np.log(N_c / N_D)
J0 = A_star * T0**2 * np.exp(-phi0 / Vt)


def dark(v, T=T0):
    """Thermionic current over a barrier that rises linearly with bias."""
    vt = kB * T / q
    barrier = phi0 + (1 - 1 / n_true) * v
    return A_star * T**2 * np.exp(-barrier / vt) * np.expm1(v / vt)


def root(f, lo, hi):
    return brentq(f, lo, hi, xtol=1e-16, rtol=1e-14)


def width(v):
    return np.sqrt(2 * eps_cm * (V_bend - v) / (q * N_D))


def collection(v, L):
    return 1 - np.exp(-alpha * width(v)) / (1 + alpha * L)


def measure(light, rs, rsh=np.inf, L=None):
    """Solve the illuminated circuit at zero current and at zero voltage."""
    def photo(v, jph):
        return jph if L is None else jph * collection(v, L) / collection(0, L)
    voc, jsc = [], []
    for jph in light:
        voc.append(root(lambda v: dark(v) + v / rsh - photo(v, jph), 0, 0.4))
        jsc.append(root(lambda j: j + dark(j * rs) + j * rs / rsh
                        - photo(j * rs, jph), 0, jph))
    return np.array(voc), np.array(jsc)


def fit(v, j):
    """Straight-line analysis: returns ideality, J0 and barrier in eV."""
    slope, icpt = np.polyfit(v, np.log(j / -np.expm1(-v / Vt)), 1)
    return (1 / (slope * Vt), np.exp(icpt),
            Vt * (np.log(A_star * T0**2) - icpt))


def dark_terminal(j, rs):
    return root(lambda v: dark(v - j * rs) - j, j * rs, j * rs + 0.4)


# Richardson constant from the momentum integral of the thermal flux
gauss = quad(lambda u: np.exp(-u * u), -np.inf, np.inf)[0]
half = quad(lambda u: u * np.exp(-u * u), 0, np.inf)[0]
flux = 2 * q / sc.h**3 * (2 * m0 * kB * T0) * gauss**2 * 2 * kB * T0 * half
A_free = 4 * np.pi * q * m0 * kB**2 / sc.h**3 / 1e4
assert abs(flux / 1e4 / T0**2 / A_free - 1) < 1e-8
A_aniso = A_free * (2 * m_t + 4 * np.sqrt(m_l * m_t))

# Main result: ideal limit, then realistic series resistance
light = np.geomspace(0.3e-3, 30e-3, 9)
v_id, j_id = measure(light, 0.0)
n_id, J0_id, phi_id = fit(v_id, j_id)
assert abs(n_id / n_true - 1) < 1e-8 and abs(J0_id / J0 - 1) < 1e-8
voc, jsc = measure(light, rs0)
assert np.allclose(voc, v_id, rtol=1e-12)
n_pv, J0_pv, phi_pv = fit(voc, jsc)
assert abs(n_pv / n_true - 1) < 0.005 and abs(J0_pv / J0 - 1) < 0.005

# Dark curve over the same currents is distorted
v_dark = np.array([dark_terminal(j, rs0) for j in jsc])
n_dk, J0_dk, phi_dk = fit(v_dark, jsc)
assert abs(n_dk - n_true) > 10 * abs(n_pv - n_true)
step = 1e-4
slope_dark = (dark_terminal(jsc[-1] * np.exp(step), rs0)
              - dark_terminal(jsc[-1] * np.exp(-step), rs0)) / (2 * step)
assert abs(slope_dark / (n_true * Vt + jsc[-1] * rs0) - 1) < 0.01
rs_found = (v_dark[-1] - voc[-1]) / jsc[-1]
assert abs(rs_found / rs0 - 1) < 0.02

# Size and growth of the short-circuit loss, and its effect on the slope
loss = light / jsc - 1
assert np.all(np.diff(loss) > 0)
loss_low = J0 * rs0 / Vt
_, j_weak = measure([1e-7], rs0)
assert abs((1e-7 / j_weak[0] - 1) / loss_low - 1) < 0.01
v5, j5 = measure(light, 5.0)
y5 = np.log(j5 / -np.expm1(-v5 / Vt))
d5 = np.log(1 + dark(j5 * 5.0) / j5)
two_point = (y5[-1] - y5[0]) / (v5[-1] - v5[0])
predicted = 1 / (n_true * Vt) - (d5[-1] - d5[0]) / (v5[-1] - v5[0])
assert abs(two_point / predicted - 1) < 1e-8
n_5, J0_5, phi_5 = fit(v5, j5)
n_20, J0_20, phi_20 = fit(*measure(light, 20.0))
assert n_20 > n_5 > 1.02 * n_true
v_limit = root(lambda v: dark(v) - 0.01 * light[-1], 0, 0.4)
rs_limit = v_limit / light[-1]
_, j_lim = measure([1.01 * light[-1]], rs_limit)
assert abs(j_lim[0] / light[-1] - 1) < 1e-8

# Effects that the method does not remove
n_sh, J0_sh, phi_sh = fit(*measure(light, rs0, rsh=rsh0))
assert J0_sh > J0_pv and n_sh > n_pv
shunt_low = Vt / (J0 * rsh0)
assert abs((1e-6 / rsh0) / dark(1e-6) / shunt_low - 1) < 1e-3
n_col, J0_col, phi_col = fit(*measure(light, rs0, L=L_short))
assert n_col < n_pv
drop_long = 1 - collection(voc[-1], L_long) / collection(0, L_long)
drop_short = 1 - collection(voc[-1], L_short) / collection(0, L_short)
n_plain = 1 / (np.polyfit(voc, np.log(jsc), 1)[0] * Vt)
assert abs(n_plain - n_true) > 10 * abs(n_pv - n_true)

# Hole diffusion solved on a grid: collected flux and peak excess density
a = alpha * L_long
u = np.linspace(0, 20, 20001)
h = u[1]
bands = np.ones((3, len(u) - 2))
bands[1] = -2 - h * h
p = solve_banded((1, 1), bands, -h * h * a * np.exp(-a * u[1:-1]))
edge_flux = p[0] / h + a * h / 2
peak_factor = a ** (-a / (a - 1))
assert abs(edge_flux / (a / (1 + a)) - 1) < 1e-4
assert abs(p.max() / edge_flux / peak_factor - 1) < 1e-3
excess = light[-1] * L_long / (q * mu_p * Vt) * peak_factor
dember = Vt * (1 - mu_p / mu_n) * excess / N_D

# Lateral drop in the metal film of a disc contacted at its rim
R_sheet = rho_film / t_film
scale = R_sheet * radius**2
x = np.linspace(0, 1, 41)
disc = solve_bvp(lambda r, y: np.vstack([y[1], -scale * (light[-1] - dark(y[0]))]),
                 lambda ya, yb: np.array([ya[1], yb[0]]),
                 x, np.zeros((2, x.size)), S=np.array([[0., 0.], [0., -1.]]),
                 tol=1e-6)
assert disc.success
centre = disc.sol(0.0)[0]
mean_drop = quad(lambda r: 2 * r * disc.sol(r)[0], 0, 1)[0]
film_loss = quad(lambda r: 2 * r * dark(disc.sol(r)[0]), 0, 1)[0] / light[-1]
assert abs(centre / (light[-1] * scale / 4) - 1) < 0.01
assert abs(mean_drop / (light[-1] * scale / 8) - 1) < 0.01

# Tunnelling energy from the barrier-penetration integral
eps_si, N_si, m_tun = eps_r * sc.epsilon_0, N_D * 1e6, m_t * m0
E00 = hbar / 2 * np.sqrt(N_si / (m_tun * eps_si))
W_si = width(0) / 100
action = quad(lambda s: 2 / hbar * np.sqrt(2 * m_tun * q * V_bend)
              * (1 - s) * W_si, 0, 1)[0]
assert abs(action / (V_bend / E00) - 1) < 1e-6

# Image-force lowering and the ideality that it causes
def lowering(v):
    field = np.sqrt(2 * q * N_si * (V_bend - v) / eps_si)
    return np.sqrt(q * field / (4 * np.pi * eps_si))


field = np.sqrt(2 * q * N_si * V_bend / eps_si)
best = minimize_scalar(lambda z: q / (16 * np.pi * eps_si * z * 1e-9)
                       + field * z * 1e-9, bounds=(0.1, 100), method="bounded")
assert abs(best.fun / lowering(0) - 1) < 1e-6
rise = lowering(0) / (4 * V_bend)
assert abs((lowering(-1e-4) - lowering(1e-4)) / 2e-4 / rise - 1) < 1e-4
n_image = 1 / (1 - rise)

# Heating at fixed photocurrent
dV_heat = (root(lambda v: dark(v, T0 + 0.5) - light[-1], 0, 0.4)
           - root(lambda v: dark(v, T0 - 0.5) - light[-1], 0, 0.4))
heat_formula = (voc[-1] - n_true * phi0) / T0 - 2 * n_true * kB / q
assert abs(dV_heat / heat_formula - 1) < 0.03
hole_ratio = q * mu_p * Vt * n_i**2 / (N_D * L_long) / J0

print("Simulated TaN / n-Si contact, rough typical parameters")
print(f"T = {T0:.0f} K, kT/q = {Vt*1e3:.3f} mV, A* = {A_star:.0f} A/cm2K2")
print(f"input barrier = {phi0:.3f} eV, input n = {n_true:.3f}")
print(f"input J0 = {J0*1e3:.5f} mA/cm2, rs = {rs0:.2f} ohm cm2")
print(f"doping = {N_D:.1e} cm^-3, band bending = {V_bend:.3f} eV")
print("Jph, Jsc [mA/cm2]; Voc, dark V at Jsc [mV]; loss [%]")
for i in (0, 2, 4, 6, 8):
    print(f"  {light[i]*1e3:.4f} {jsc[i]*1e3:.4f} {voc[i]*1e3:.2f} "
          f"{v_dark[i]*1e3:.2f} {loss[i]*100:.3f}")
print(f"weak-light loss J0 rs/Vt = {loss_low*100:.3f} %")
print("Fits: n; J0 [mA/cm2]; barrier [eV]")
for name, r in (("Jsc-Voc, rs = 0", (n_id, J0_id, phi_id)),
                ("Jsc-Voc, rs as input", (n_pv, J0_pv, phi_pv)),
                ("dark curve, rs as input", (n_dk, J0_dk, phi_dk)),
                ("Jsc-Voc, rs = 5 ohm cm2", (n_5, J0_5, phi_5)),
                ("Jsc-Voc, rs = 20 ohm cm2", (n_20, J0_20, phi_20)),
                ("Jsc-Voc, with shunt", (n_sh, J0_sh, phi_sh)),
                ("Jsc-Voc, short hole length", (n_col, J0_col, phi_col))):
    print(f"  {name}: {r[0]:.4f}; {r[1]*1e3:.5f}; {r[2]:.4f}")
print(f"n from plain ln Jsc against Voc = {n_plain:.4f}")
print(f"dark dV/dlnJ at top current = {slope_dark*1e3:.2f} mV")
print(f"apparent local dark n there = {slope_dark/Vt:.3f}")
print(f"rs from dark V minus Voc = {rs_found:.4f} ohm cm2")
print(f"largest rs for 1 % loss at Jsc = {light[-1]*1e3:.0f} mA/cm2: "
      f"{rs_limit:.3f} ohm cm2")
print(f"junction bias at that limit = {v_limit*1e3:.2f} mV")
print(f"shunt = {rsh0:.0f} ohm cm2, weak-light shunt/diode current = {shunt_low*100:.2f} %")
print(f"absorption coefficient = {alpha:.0f} cm^-1")
print(f"depletion width at 0 V = {width(0)*1e7:.1f} nm, "
      f"at top Voc = {width(voc[-1])*1e7:.1f} nm")
print(f"photocurrent drop at top Voc, L = {L_long*1e4:.0f} um: "
      f"{drop_long*100:.4f} %")
print(f"photocurrent drop at top Voc, L = {L_short*1e4:.0f} um: "
      f"{drop_short*100:.2f} %")
print(f"TaN film: {t_film*1e7:.0f} nm, {R_sheet:.0f} ohm/sq, "
      f"disc radius {radius*10:.1f} mm")
print(f"film drop at short circuit: centre {centre*1e3:.2f} mV, "
      f"mean {mean_drop*1e3:.2f} mV")
print(f"current loss from film drop = {film_loss*100:.3f} %")
print(f"tunnelling energy E00 = {E00*1e3:.2f} meV")
print(f"image lowering = {lowering(0)*1e3:.1f} meV, its zero-bias n = {n_image:.4f}")
print(f"peak field = {field/1e8:.4f} MV/cm")
print(f"doping / band density of states = {N_D/N_c:.2e}")
print(f"hole injection / J0 = {hole_ratio:.1e}")
print(f"peak excess holes / doping = {excess/N_D:.2e}")
print(f"largest local Dember voltage = {dember*1e3:.3f} mV")
print(f"top Voc shift on heating = {dV_heat*1e3:.2f} mV/K")
print(f"A* from anisotropic mass = {A_aniso:.0f} A/cm2K2")
print(f"barrier shift with that A* = {Vt*np.log(A_aniso/A_star)*1e3:.1f} meV")
print("done: every assertion held")
```

Running it gives:

```
Simulated TaN / n-Si contact, rough typical parameters
T = 300 K, kT/q = 25.852 mV, A* = 112 A/cm2K2
input barrier = 0.650 eV, input n = 1.050
input J0 = 0.12132 mA/cm2, rs = 0.50 ohm cm2
doping = 1.0e+16 cm^-3, band bending = 0.445 eV
Jph, Jsc [mA/cm2]; Voc, dark V at Jsc [mV]; loss [%]
  0.3000 0.2993 33.32 33.43 0.235
  0.9487 0.9464 58.78 59.19 0.237
  3.0000 2.9928 88.00 89.43 0.241
  9.4868 9.4627 118.61 123.27 0.255
  30.0000 29.9076 149.66 164.53 0.309
weak-light loss J0 rs/Vt = 0.235 %
Fits: n; J0 [mA/cm2]; barrier [eV]
  Jsc-Voc, rs = 0: 1.0500; 0.12132; 0.6500
  Jsc-Voc, rs as input: 1.0501; 0.12107; 0.6501
  dark curve, rs as input: 1.1669; 0.14855; 0.6448
  Jsc-Voc, rs = 5 ohm cm2: 1.0985; 0.13084; 0.6480
  Jsc-Voc, rs = 20 ohm cm2: 1.4853; 0.19995; 0.6371
  Jsc-Voc, with shunt: 1.0526; 0.12252; 0.6497
  Jsc-Voc, short hole length: 1.0438; 0.12107; 0.6501
n from plain ln Jsc against Voc = 0.9885
dark dV/dlnJ at top current = 42.01 mV
apparent local dark n there = 1.625
rs from dark V minus Voc = 0.4972 ohm cm2
largest rs for 1 % loss at Jsc = 30 mA/cm2: 1.111 ohm cm2
junction bias at that limit = 33.32 mV
shunt = 10000 ohm cm2, weak-light shunt/diode current = 2.13 %
absorption coefficient = 500 cm^-1
depletion width at 0 V = 239.8 nm, at top Voc = 195.4 nm
photocurrent drop at top Voc, L = 100 um: 0.0439 %
photocurrent drop at top Voc, L = 1 um: 3.55 %
TaN film: 10 nm, 250 ohm/sq, disc radius 0.5 mm
film drop at short circuit: centre 4.68 mV, mean 2.34 mV
current loss from film drop = 0.039 %
tunnelling energy E00 = 1.25 meV
image lowering = 21.4 meV, its zero-bias n = 1.0122
peak field = 0.0371 MV/cm
doping / band density of states = 3.57e-04
hole injection / J0 = 1.4e-08
peak excess holes / doping = 2.31e-03
largest local Dember voltage = 0.039 mV
top Voc shift on heating = -1.95 mV/K
A* from anisotropic mass = 247 A/cm2K2
barrier shift with that A* = 20.4 meV
done: every assertion held
```
